# Electronic Friction from a Slowly Varying Elastic Scattering Matrix: a numerical check

```python
# Result under test: a slowly changing elastic scattering matrix S(t) dissipates
#   P = hbar/(4 pi) Tr(dS^dagger/dt dS/dt)   at zero temperature, at the Fermi energy.
# For a resonant level (energy eps, full width Gamma) this becomes
#   P = pi hbar A^2 (d eps/dt)^2,  A = (Gamma/2 pi)/((E_F-eps)^2 + Gamma^2/4),
# per orbital and spin. For an ion moving through free electrons it gives the drag
#   n hbar k_F sigma_tr (n: electron density, sigma_tr: momentum-transfer cross section).
# Energies are measured from E_F. The model tests use hbar = 1.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.special import eval_legendre, expit

pi = np.pi


def spectral(energy, level, width):
    return width / (2 * pi) / ((energy - level)**2 + width**2 / 4)


def thermal_average(function, kT):
    # average with minus the energy derivative of the Fermi function
    weight = lambda y: 0.25 / np.cosh(y / 2)**2
    return quad(lambda y: weight(y) * function(kT * y), -28, 28,
                epsabs=1e-13, epsrel=1e-10, limit=300)[0]


# ---- Test 1: count outgoing electrons for an energy-independent two-channel S(t)
sigma_x = np.array([[0, 1], [1, 0]], complex)
sigma_z = np.diag([1.0 + 0j, -1.0])


def two_channel_S(t):
    return (expm(0.9j * np.cos(t) * sigma_x)
            @ expm(1j * (0.7 * np.sin(t) + 0.3 * np.cos(2 * t)) * sigma_z)
            @ expm(0.4j * np.sin(t) * sigma_x))


n_time = 128
times = 2 * pi * np.arange(n_time) / n_time
S_samples = np.array([two_channel_S(t) for t in times])
harmonics = np.fft.fft(S_samples, axis=0) / n_time
strength = np.sum(abs(harmonics)**2, axis=(1, 2))
shift = np.rint(np.fft.fftfreq(n_time) * n_time).astype(int)
counted_power = 0.0
for block in range(-40, 40):
    # outgoing energies between block and block+1 quanta; sources lie below E_F
    occupation = strength[shift > block].sum()
    incoming = 2.0 if block < 0 else 0.0
    counted_power += (occupation - incoming) * (block + 0.5) / (2 * pi)
step = 1e-4
trace_power = np.mean([np.sum(abs((two_channel_S(t + step) - two_channel_S(t - step))
                                  / (2 * step))**2) for t in times]) / (4 * pi)
assert abs(counted_power / trace_power - 1) < 1e-6

# ---- Test 2: golden-rule friction of a long chain against finite differences of S
core = np.array([[0, -0.8, 0, 0], [-0.8, 0.3, -0.7, 0],
                 [0, -0.7, -0.2, -0.9], [0, 0, -0.9, 0]])
change = np.array([[0, 0.3, 0, 0], [0.3, 1.0, 0.4, 0],
                   [0, 0.4, -0.5, 0], [0, 0, 0, 0]])
chain_energy = 0.25


def chain_S(parameter):
    wavenumber = np.arccos(-chain_energy / 2)
    self_energy = np.zeros((4, 4), complex)
    self_energy[0, 0] = self_energy[3, 3] = -np.exp(1j * wavenumber)
    green = np.linalg.inv(chain_energy * np.eye(4) - core - parameter * change
                          - self_energy)
    ends = [0, 3]
    return -np.eye(2) + 2j * np.sin(wavenumber) * green[np.ix_(ends, ends)]


assert np.allclose(chain_S(0).conj().T @ chain_S(0), np.eye(2), atol=1e-12)
dS = (chain_S(1e-4) - chain_S(-1e-4)) / 2e-4
chain_from_S = np.sum(abs(dS)**2) / (4 * pi)
lead = 600
size = 2 * lead + 4
H = np.diag(-np.ones(size - 1), 1) + np.diag(-np.ones(size - 1), -1)
H[lead:lead + 4, lead:lead + 4] = core
levels, states = np.linalg.eigh(H)
smear = 0.012    # above the level spacing, far below the resonance widths
delta = np.exp(-(levels - chain_energy)**2 / (2 * smear**2)) / (smear * np.sqrt(2 * pi))
local = states[lead:lead + 4]
density = (local * delta) @ local.T
chain_golden = pi * np.trace(change @ density @ change @ density)
# the smearing leaves a relative error of order (smear/width)^2
assert abs(chain_golden / chain_from_S - 1) < 5e-3


# ---- Test 3: Floquet scattering from a harmonically driven resonant level
def floquet_power(level, amplitude, width, omega, kT=0.0, K=24):
    # mean energy flux into the lead, from all sideband probabilities
    reach = K + int(np.ceil(28 * kT / omega))
    nodes, weights = np.polynomial.legendre.leggauss(4)
    starts = np.arange(-reach, reach)
    E = ((starts[:, None] + (nodes + 1) / 2) * omega).ravel()
    dE = np.tile(weights * omega / 2, len(starts))
    side = np.arange(-K, K + 1)
    dim = len(side)
    matrix = np.zeros((len(E), dim, dim), complex)
    index = np.arange(dim)
    out_energy = E[:, None] + side * omega
    matrix[:, index, index] = out_energy - level + 0.5j * width
    matrix[:, index[:-1], index[1:]] = -amplitude / 2
    matrix[:, index[1:], index[:-1]] = -amplitude / 2
    source = np.zeros((len(E), dim, 1), complex)
    source[:, K, 0] = np.sqrt(width)
    S_side = -1j * np.sqrt(width) * np.linalg.solve(matrix, source)[:, :, 0]
    S_side[:, K] += 1
    if kT == 0:
        fermi = lambda e: (e < 0).astype(float)
    else:
        fermi = lambda e: expit(-e / kT)
    flux = np.sum(abs(S_side)**2 * out_energy
                  * (fermi(E)[:, None] - fermi(out_energy)), axis=1)
    return np.sum(dE * flux) / (2 * pi)


def friction_power(level, amplitude, width, omega, kT=0.0):
    angle = 2 * pi * np.arange(256) / 256
    path = level + amplitude * np.cos(angle)
    rate_squared = (amplitude * omega * np.sin(angle))**2
    mean = lambda e: np.mean(pi * spectral(e, path, width)**2 * rate_squared)
    return mean(0.0) if kT == 0 else thermal_average(mean, kT)


deviation = {}
for omega in (0.02, 0.04, 0.2):
    deviation[omega] = (floquet_power(-0.2, 0.6, 1.0, omega)
                        / friction_power(-0.2, 0.6, 1.0, omega) - 1)
assert abs(deviation[0.02]) < 0.01
assert 3.3 < deviation[0.04] / deviation[0.02] < 4.7
hot_exact = floquet_power(-0.1, 0.2, 1.0, 0.02, kT=0.1)
hot_formula = friction_power(-0.1, 0.2, 1.0, 0.02, kT=0.1)
cold_formula = friction_power(-0.1, 0.2, 1.0, 0.02)
assert abs(hot_exact / hot_formula - 1) < 0.01
assert abs(hot_formula / cold_formula - 1) > 0.05


# ---- Test 4: translated scatterer against the momentum-transfer cross section
def moving_trace(phases_at, k, h=1e-4, lmax=7):
    # Tr(dS^dagger/dX dS/dX)/(4 pi), both spins, S built at displacements +h and -h
    total = 0.0
    for m in range(-lmax, lmax + 1):
        l = np.arange(abs(m), lmax + 1)
        low = l[:-1]
        link = np.sqrt(((low + 1)**2 - m**2) / ((2 * low + 1) * (2 * low + 3)))
        cosine = np.diag(link, 1) + np.diag(link, -1)

        def S_at(x):
            phase = np.zeros(lmax + 1)
            given = phases_at(x)
            phase[:len(given)] = given
            move = expm(-1j * k * x * cosine)
            return move @ np.diag(np.exp(2j * phase[l])) @ move.conj().T

        total += np.sum(abs((S_at(h) - S_at(-h)) / (2 * h))**2)
    return 2 * total / (4 * pi)


def transport_cross_section(phases, k):
    c, w = np.polynomial.legendre.leggauss(40)
    amplitude = sum((2 * l + 1) * np.exp(1j * d) * np.sin(d) * eval_legendre(l, c)
                    for l, d in enumerate(phases)) / k
    return 2 * pi * np.sum(w * abs(amplitude)**2 * (1 - c))


test_phases = [0.4, -0.3, 1.1]
k_test = 12.0
drag_trace = moving_trace(lambda x: test_phases, k_test)
drag_kinetic = k_test**4 / (3 * pi**2) * transport_cross_section(test_phases, k_test)
padded = test_phases + [0.0]
drag_phases = 4 * k_test**2 / (3 * pi) * sum(
    (l + 1) * np.sin(padded[l] - padded[l + 1])**2 for l in range(3))
assert abs(drag_trace / drag_kinetic - 1) < 1e-5
assert abs(drag_phases / drag_kinetic - 1) < 1e-10

# ---- Worked example: nickel atom as a moving d resonance (rough round inputs)
# The s and p phase shifts are set to zero; realistic values can raise the friction
# by more than any effect listed at the end.
hbar = const.hbar / const.e * 1e12          # eV ps
level0, width, slope = -1.5, 1.0, 10.0      # eV, eV, eV/nm
kF = 12.0                                   # 1/nm
frequency = 5.0                             # THz
kinetic = 0.3                               # eV, peak value
mass_u = 58.69
lattice = 0.35                              # nm, fcc cube edge
splitting = 0.6                             # eV, between the two spins
mass = mass_u * const.atomic_mass
speed = np.sqrt(2 * kinetic * const.e / mass) * 1e-3    # nm/ps
omega = 2 * pi * frequency                             # rad/ps
swing = speed / omega                                  # nm
fermi_energy = (const.hbar * kF * 1e9)**2 / (2 * const.m_e) / const.e
fermi_speed = const.hbar * kF * 1e9 / const.m_e * 1e-3


def friction_parts(level, energy=0.0):
    # five d orbitals, two spins; energy measured from E_F
    A = spectral(energy, level, width)
    k_squared = kF**2 * (1 + energy / fermi_energy)
    sin_squared = (width / 2)**2 / ((energy - level)**2 + width**2 / 4)
    return (10 * pi * hbar * A**2 * slope**2,
            20 * hbar * k_squared / (3 * pi) * sin_squared)


def d_phase(x):
    return pi / 2 + np.arctan(-(level0 + slope * x) / (width / 2))


level_part, drag_part = friction_parts(level0)
gamma = level_part + drag_part
full_trace = hbar * moving_trace(lambda x: [0.0, 0.0, d_phase(x)], kF)
assert abs(full_trace / gamma - 1) < 1e-4   # both terms add, no cross term
d_electrons = 10 * d_phase(0.0) / pi
filled = 10 * quad(lambda e: spectral(e, level0, width), -np.inf, 0)[0]
assert abs(filled / d_electrons - 1) < 1e-6

angle = 2 * pi * np.arange(256) / 256
path_parts = friction_parts(level0 + slope * swing * np.cos(angle))
mean_power = np.mean((path_parts[0] + path_parts[1]) * (speed * np.sin(angle))**2)
quantum = hbar * omega
level_swing = slope * swing
speed_error = (floquet_power(level0, level_swing, width, quantum)
               / friction_power(level0, level_swing, width, quantum) - 1)
assert abs(speed_error) < 0.01
kB = const.k / const.e
thermal = {T: thermal_average(lambda e: sum(friction_parts(level0, e)), kB * T) / gamma
           for T in (300, 2000)}
split_ratio = 0.5 * sum(sum(friction_parts(level0 + s * splitting / 2))
                        for s in (-1, 1)) / gamma
sigma_tr = transport_cross_section([0.0, 0.0, d_phase(0.0)], kF)
free_path = lattice**3 / (4 * sigma_tr)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("MODEL TESTS (hbar = 1)")
show("two-channel power, counted electrons", counted_power, "(drive freq.)^2", 7)
show("two-channel power, trace formula", trace_power, "(drive freq.)^2", 7)
show("chain friction, golden rule", chain_golden, "(hopping = 1)", 5)
show("chain friction, from S", chain_from_S, "(hopping = 1)", 5)
for w in deviation:
    show(f"Floquet/friction - 1 at hbar omega/Gamma = {w}", 100 * deviation[w], "%")
show("Floquet/friction at kT/Gamma = 0.1", hot_exact / hot_formula, "", 6)
show("friction at kT/Gamma = 0.1 over cold value", hot_formula / cold_formula)
show("moving scatterer, trace/kinetic drag", drag_trace / drag_kinetic, "", 8)
print("EXAMPLE INPUTS (rough)")
show("level relative to E_F", level0, "eV")
show("level width", width, "eV")
show("level slope", slope, "eV/nm")
show("Fermi wavenumber", kF, "1/nm")
show("vibration frequency", frequency, "THz")
show("peak kinetic energy", kinetic, "eV")
show("atomic mass", mass_u, "u")
show("fcc cube edge", lattice, "nm")
print("EXAMPLE RESULTS")
show("hbar", hbar, "eV ps", 6)
show("Fermi energy of the electron sea", fermi_energy, "eV")
show("d phase shift at E_F", d_phase(0.0), "rad")
show("d electrons in the resonance", d_electrons)
show("spectral density at E_F per orbital and spin", spectral(0, level0, width), "1/eV")
show("peak speed", speed, "nm/ps")
show("vibration amplitude", swing, "nm")
show("level swing amplitude", level_swing, "eV")
show("level-shift friction", level_part, "eV ps/nm^2")
show("translation drag", drag_part, "eV ps/nm^2")
show("total friction", gamma, "eV ps/nm^2")
show("total friction, converted", gamma * const.e * 1e6, "kg/s")
show("total friction from finite differences of S", full_trace, "eV ps/nm^2")
show("friction force at path centre (peak speed)", gamma * speed, "eV/nm")
show("mean dissipated power", mean_power, "eV/ps")
show("energy lost per cycle", mean_power / frequency, "eV")
show("damping time (peak energy / mean power)", kinetic / mean_power, "ps")
print("NEGLECTED EFFECTS")
show("vibration quantum / level width", quantum / width)
show("finite-speed change of level-shift term", 100 * speed_error, "%")
show("peak speed / Fermi speed", speed / fermi_speed)
for T in thermal:
    show(f"friction at {T} K / zero-temperature value", thermal[T], "", 5)
    show(f"kT / vibration energy at {T} K", kB * T / kinetic)
show("assumed exchange splitting", splitting, "eV")
show("friction with splitting / without", split_ratio)
show("share removed by perfect screening", 100 * level_part / gamma, "%")
show("transport cross section", sigma_tr, "nm^2")
show("independent-atom mean free path", free_path, "nm")
show("nearest-neighbour distance", lattice / np.sqrt(2), "nm")
show("vibration period", 1 / frequency, "ps")
print("all tests passed")
```

Printed output:

```
MODEL TESTS (hbar = 1)
two-channel power, counted electrons: 0.144831 (drive freq.)^2
two-channel power, trace formula: 0.144831 (drive freq.)^2
chain friction, golden rule: 0.24137 (hopping = 1)
chain friction, from S: 0.24136 (hopping = 1)
Floquet/friction - 1 at hbar omega/Gamma = 0.02: -0.04575 %
Floquet/friction - 1 at hbar omega/Gamma = 0.04: -0.1828 %
Floquet/friction - 1 at hbar omega/Gamma = 0.2: -4.474 %
Floquet/friction at kT/Gamma = 0.1: 0.999305
friction at kT/Gamma = 0.1 over cold value: 0.8763
moving scatterer, trace/kinetic drag: 0.99999906
EXAMPLE INPUTS (rough)
level relative to E_F: -1.5 eV
level width: 1 eV
level slope: 10 eV/nm
Fermi wavenumber: 12 1/nm
vibration frequency: 5 THz
peak kinetic energy: 0.3 eV
atomic mass: 58.69 u
fcc cube edge: 0.35 nm
EXAMPLE RESULTS
hbar: 0.000658212 eV ps
Fermi energy of the electron sea: 5.486 eV
d phase shift at E_F: 2.82 rad
d electrons in the resonance: 8.976
spectral density at E_F per orbital and spin: 0.06366 1/eV
peak speed: 0.9932 nm/ps
vibration amplitude: 0.03161 nm
level swing amplitude: 0.3161 eV
level-shift friction: 0.008381 eV ps/nm^2
translation drag: 0.02011 eV ps/nm^2
total friction: 0.02849 eV ps/nm^2
total friction, converted: 4.565e-15 kg/s
total friction from finite differences of S: 0.02849 eV ps/nm^2
friction force at path centre (peak speed): 0.0283 eV/nm
mean dissipated power: 0.0147 eV/ps
energy lost per cycle: 0.00294 eV
damping time (peak energy / mean power): 20.41 ps
NEGLECTED EFFECTS
vibration quantum / level width: 0.02068
finite-speed change of level-shift term: 0.02542 %
peak speed / Fermi speed: 0.0007149
friction at 300 K / zero-temperature value: 1.0036
kT / vibration energy at 300 K: 0.08617
friction at 2000 K / zero-temperature value: 1.2455
kT / vibration energy at 2000 K: 0.5745
assumed exchange splitting: 0.6 eV
friction with splitting / without: 1.172
share removed by perfect screening: 29.41 %
transport cross section: 0.04363 nm^2
independent-atom mean free path: 0.2457 nm
nearest-neighbour distance: 0.2475 nm
vibration period: 0.2 ps
all tests passed
```
